# Energy error from fitting stripe domains into a periodic box: test program

```python
# RESULT UNDER TEST
# Stripes of width w (period 2w) have energy per film area f(w) = A/w + B*w.
# A periodic box of length L holds a whole number n of periods: w = L/(2n).
# With w0 the free optimum width, f0 = f(w0) and r = L/(2*w0), the best n gives
#     f/f0 - 1 <= sqrt(1 + 1/(4 r^2)) - 1,   equality at r^2 = n(n+1).
# The box length that guarantees a given tolerance follows from this.
# Example: ferroelectric layer (thickness d, polarization P, wall energy sigma)
# between thick paraelectric layers; A = sigma*d, B = stray-field coefficient.
# Lengths are in nm and energies per area in mJ/m2 unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta

# ---------- chosen round parameters ----------
P_uC = 50.0            # polarization, uC/cm2
sigma = 100.0          # wall energy, mJ/m2
d = 20.0               # layer thickness, nm
eps_x, eps_z, eps_s = 100.0, 40.0, 300.0
delta = 0.5            # wall profile P*tanh(x/delta), nm
temperature = 300.0    # K
tol = 0.01

P = P_uC * 1e-2        # C/m2
eps0 = const.epsilon_0
to_mJ_nm = 1e-6        # J/m3 -> (mJ/m2)/nm
eps_film = np.sqrt(eps_x * eps_z)
aniso = np.sqrt(eps_x / eps_z)


def stray_coefficient(film_permittivity):
    return (7 * zeta(3) * P**2 / (np.pi**3 * eps0 * (eps_s + film_permittivity))
            * to_mJ_nm)


A = sigma * d
B = stray_coefficient(eps_film)


def f_simple(w):
    return A / w + B * w


w0 = np.sqrt(A / B)
f0 = 2 * np.sqrt(A * B)
period = 2 * w0

# ---------- test: free optimum by numerical minimization ----------
opt = minimize_scalar(f_simple, bounds=(0.5, 100), method="bounded",
                      options={"xatol": 1e-9})
assert abs(opt.x / w0 - 1) < 1e-5 and abs(opt.fun / f0 - 1) < 1e-10

# ---------- test: B from the real-space logarithmic potential ----------
eps_mean = (eps_s + eps_film) / 2


def pair_energy(s):
    correlation = P**2 * (1 - 2 * s / w0)
    kernel = -np.log(2 * np.sin(np.pi * s / (2 * w0))) / (2 * np.pi * eps0 * eps_mean)
    return correlation * kernel


stray_direct = 2 * quad(pair_energy, 0, w0, epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(stray_direct * to_mJ_nm / (B * w0) - 1) < 1e-6


# ---------- test: layer response from finite-difference Poisson equation ----------
def response(k, thickness):
    # potential at a face times eps0, per unit amplitude of face charge
    return 1 / (k * (eps_s + eps_film / np.tanh(k * aniso * thickness / 2)))


k_test, thin, dz = np.pi / w0, 4.0, 0.01
n_film = int(round(thin / 2 / dz))
n_cells = n_film + int(round(60 / dz))
inside = np.arange(n_cells) < n_film
ez = np.where(inside, eps_z, eps_s)
ex = np.where(inside, eps_x, eps_s)
bands = np.zeros((3, n_cells - 1))
bands[1] = (ez[:-1] + ez[1:]) / dz + k_test**2 * dz * (ex[:-1] + ex[1:]) / 2
bands[0, 1:] = -ez[1:-1] / dz
bands[2, :-1] = -ez[1:-1] / dz
source = np.zeros(n_cells - 1)
source[n_film - 1] = 1.0
phi_face = solve_banded((1, 1), bands, source)[n_film - 1]
assert abs(phi_face / response(k_test, thin) - 1) < 1e-4
# the same test tells the thin layer from a thick one
assert abs(phi_face / response(k_test, 1e3) - 1) > 1e-2


# ---------- test: harmonics of smooth walls ----------
def wall_factor(k):
    u = np.minimum(np.pi * k * delta / 2, 300.0)
    return u / np.sinh(u)


def smooth_stripes(x):
    return (np.tanh(x / delta) - np.tanh((x - w0) / delta)
            + np.tanh((x - 2 * w0) / delta))


for m in (1, 5):
    k = m * np.pi / w0
    coefficient = quad(lambda x: smooth_stripes(x) * np.sin(k * x), 0, 2 * w0,
                       points=[w0], limit=400)[0] / w0
    assert abs(coefficient / (4 / (m * np.pi) * wall_factor(k)) - 1) < 1e-5


# ---------- brute-force search over boxes and period counts ----------
def excess_table(energy, best_energy, r_values, max_count):
    counts = np.arange(1, max_count + 1)
    widths = r_values[:, None] * w0 / counts[None, :]
    return energy(widths) / best_energy - 1


step = 0.001
r_scan = np.arange(0.3, 20.0, step)
table = excess_table(f_simple, opt.fun, r_scan, 30)
best = table.min(axis=1)


def envelope(r):
    return np.sqrt(1 + 1 / (4 * r**2)) - 1


assert np.all(best <= envelope(r_scan) + 1e-9)
peak_r = np.array([np.sqrt(n * (n + 1)) for n in range(1, 6)])
peak_excess = excess_table(f_simple, opt.fun, peak_r, 30).min(axis=1)
assert np.allclose(peak_excess, envelope(peak_r), rtol=0, atol=1e-9)


def sharp_threshold(t):
    q = 2 * t + t**2
    n = 1
    while n * (n + 1) < 1 / (4 * q):
        n += 1
    return n, n * (1 + t - np.sqrt(q))


for t in (0.02, 0.01, 0.005):
    last_failure = r_scan[best > t].max()
    assert abs(last_failure - sharp_threshold(t)[1]) < 2 * step
n_sharp, r_sharp = sharp_threshold(tol)
r_env = 1 / (2 * np.sqrt(2 * tol + tol**2))
r_quick = np.sqrt(1 / (8 * tol))
assert r_sharp < r_env < r_quick
x_low = brentq(lambda x: f_simple(x * w0) / f0 - 1 - tol, 0.5, 1)
x_high = brentq(lambda x: f_simple(x * w0) / f0 - 1 - tol, 1, 2)
assert abs(n_sharp * x_low - r_sharp) < 1e-8

# ---------- count frozen one away from the best ----------
rows = np.arange(len(r_scan))
i_best = table.argmin(axis=1)
fewer = np.where(i_best > 0, table[rows, np.maximum(i_best - 1, 0)], 0.0)
more = table[rows, i_best + 1]
one_off = np.maximum(fewer, more)
r_frozen_scan = r_scan[one_off > tol].max()
r_frozen = np.sqrt(110.0)
assert abs(r_frozen_scan - r_frozen) < 2 * step
# large-r law 9/(8 r^2), checked at a far peak; corrections are of order 1/r
n_far = 2000
r_far = np.sqrt(n_far * (n_far + 1.0))
far_excess = f_simple(r_far * w0 / (n_far - 1)) / f0 - 1
assert abs(far_excess * 8 * r_far**2 / 9 - 1) < 3e-3


# ---------- fuller energy: smooth walls and coupled faces ----------
def f_full(w):
    w = np.asarray(w, dtype=float)
    total = A / w
    for m in range(1, 200, 2):
        k = m * np.pi / w
        amplitude = 4 * P / (m * np.pi) * wall_factor(k)
        total = total + amplitude**2 / 2 * response(k, d) / eps0 * to_mJ_nm
    return total


full = minimize_scalar(lambda w: float(f_full(w)), bounds=(3, 40),
                       method="bounded", options={"xatol": 1e-8})
r_full = np.arange(1.0, 12.0, 0.002)
best_full = excess_table(f_full, full.fun, r_full, 16).min(axis=1)
L_full = r_full[best_full > tol].max() * period
worst_full = best_full[r_full >= r_env].max()
assert worst_full <= tol
assert abs(L_full / (r_sharp * period) - 1) < 0.05

# ---------- sizes of other neglected effects ----------
chi = eps_z - 1
E_face = P * eps_film / (eps_s + eps_film) / (eps0 * eps_z)      # V/m
landau_a = 1 / (2 * eps0 * chi)          # quartic Landau energy -a P^2/2 + b P^4/4
E_switch = 2 / (3 * np.sqrt(3)) * landau_a * P
assert E_face < E_switch
drop_linear = eps0 * chi * E_face / P
p_face = brentq(lambda p: p**3 - p + E_face / (landau_a * P), 1 / np.sqrt(3), 1)
drop_nonlinear = 1 - p_face
eps_z_soft = 1 + chi * drop_nonlinear / drop_linear
B_soft = stray_coefficient(np.sqrt(eps_x * eps_z_soft))
L_soft = r_sharp * 2 * np.sqrt(A / B_soft)
odd = np.arange(1, 4001, 2)
signs = np.where(odd % 4 == 1, 1.0, -1.0)
phi_centre = np.sum(signs * 4 * P / (odd * np.pi) * w0 * 1e-9 / (odd * np.pi)
                    / (eps0 * (eps_s + eps_film)))
well_depth = P**2 / (8 * eps0 * chi) * to_mJ_nm * d              # mJ/m2
pair_patch = 2 * sigma * 1e-3 * d * w0 * 1e-18 / const.e         # eV
kT = const.k * temperature / const.e                             # eV

# ---------- output ----------
print(f"polarization P = {P_uC:.0f} uC/cm2")
print(f"wall energy sigma = {sigma:.0f} mJ/m2")
print(f"layer thickness d = {d:.0f} nm")
print(f"relative permittivities x, z, outside = {eps_x:.0f}, {eps_z:.0f}, {eps_s:.0f}")
print(f"A = {A:.0f} (mJ/m2) nm")
print(f"B = {B:.3f} (mJ/m2)/nm")
print(f"optimum width w0 = {w0:.3f} nm")
print(f"natural period 2 w0 = {period:.3f} nm")
print(f"optimum energy f0 = {f0:.1f} mJ/m2")
for n, r, e in zip(range(1, 6), peak_r, peak_excess):
    print(f"tie of n={n} and n={n+1}: r = {r:.4f} periods, "
          f"L = {r*period:.2f} nm, excess = {100*e:.3f} %")
print(f"energy tolerance = {100*tol:.1f} %")
print(f"quick estimate 1/(8r^2): r = {r_quick:.4f} periods, L = {r_quick*period:.2f} nm")
print(f"envelope bound: r = {r_env:.4f} periods, L = {r_env*period:.2f} nm")
print(f"sharp threshold: n = {n_sharp}, r = {r_sharp:.4f} periods, "
      f"L = {r_sharp*period:.2f} nm")
print(f"sharp threshold in widths: L/w0 = {2*r_sharp:.3f}")
print(f"allowed w/w0 at tolerance = {x_low:.4f} to {x_high:.4f}")
print(f"one-period box allowed: L = {x_low*period:.2f} to {x_high*period:.2f} nm")
print(f"count one off: r = {r_frozen:.3f} periods, L = {r_frozen*period:.1f} nm")
print(f"ratio of one-off length to sharp length = {r_frozen/r_sharp:.2f}")
print(f"wall profile half-width delta = {delta:.1f} nm")
print(f"fuller energy: optimum width = {full.x:.3f} nm")
print(f"fuller energy: optimum energy = {full.fun:.1f} mJ/m2")
print(f"fuller energy: one-percent length = {L_full:.1f} nm")
print(f"fuller energy: worst excess from envelope length up = {100*worst_full:.2f} %")
print(f"normal depolarizing field at face, linear response = {E_face*1e-8:.2f} MV/cm")
print(f"intrinsic switching field = {E_switch*1e-8:.2f} MV/cm")
print(f"polarization drop at face, linear = {100*drop_linear:.1f} %")
print(f"polarization drop at face, quartic Landau with that field held fixed = {100*drop_nonlinear:.1f} %")
print(f"softened permittivity along z = {eps_z_soft:.1f}")
print(f"sharp length with softened permittivity = {L_soft:.1f} nm")
print(f"potential swing between domains at a face = {2*phi_centre:.2f} V")
print(f"Landau well depth times d = {well_depth:.0f} mJ/m2")
print(f"domain energy / well depth = {f0/well_depth:.3f}")
print(f"wall-pair patch of length w0 = {pair_patch:.0f} eV")
print(f"thermal energy at {temperature:.0f} K = {kT:.4f} eV")
print("PASS")
```

Output:

```
polarization P = 50 uC/cm2
wall energy sigma = 100 mJ/m2
layer thickness d = 20 nm
relative permittivities x, z, outside = 100, 40, 300
A = 2000 (mJ/m2) nm
B = 21.094 (mJ/m2)/nm
optimum width w0 = 9.737 nm
natural period 2 w0 = 19.474 nm
optimum energy f0 = 410.8 mJ/m2
tie of n=1 and n=2: r = 1.4142 periods, L = 27.54 nm, excess = 6.066 %
tie of n=2 and n=3: r = 2.4495 periods, L = 47.70 nm, excess = 2.062 %
tie of n=3 and n=4: r = 3.4641 periods, L = 67.46 nm, excess = 1.036 %
tie of n=4 and n=5: r = 4.4721 periods, L = 87.09 nm, excess = 0.623 %
tie of n=5 and n=6: r = 5.4772 periods, L = 106.67 nm, excess = 0.416 %
energy tolerance = 1.0 %
quick estimate 1/(8r^2): r = 3.5355 periods, L = 68.85 nm
envelope bound: r = 3.5267 periods, L = 68.68 nm
sharp threshold: n = 4, r = 3.4729 periods, L = 67.63 nm
sharp threshold in widths: L/w0 = 6.946
allowed w/w0 at tolerance = 0.8682 to 1.1518
one-period box allowed: L = 16.91 to 22.43 nm
count one off: r = 10.488 periods, L = 204.2 nm
ratio of one-off length to sharp length = 3.02
wall profile half-width delta = 0.5 nm
fuller energy: optimum width = 9.621 nm
fuller energy: optimum energy = 403.8 mJ/m2
fuller energy: one-percent length = 66.9 nm
fuller energy: worst excess from envelope length up = 0.65 %
normal depolarizing field at face, linear response = 2.46 MV/cm
intrinsic switching field = 2.79 MV/cm
polarization drop at face, linear = 17.0 %
polarization drop at face, quartic Landau with that field held fixed = 26.8 %
softened permittivity along z = 62.5
sharp length with softened permittivity = 69.1 nm
potential swing between domains at a face = 1.12 V
Landau well depth times d = 1810 mJ/m2
domain energy / well depth = 0.227
wall-pair patch of length w0 = 243 eV
thermal energy at 300 K = 0.0259 eV
PASS
```
